# The Friedel sum rule for an open one-dimensional channel: a program that tests the result

```python
"""
Friedel sum rule for an open one-dimensional channel.

Result under test (per spin):
    change of density of states = (1/pi) d(theta)/dE,  theta = arg t(E),
    displaced electrons at T = 0 = theta(E_F)/pi,  with theta(infinity) = 0.
In a finite window |x| < L the density-of-states change has the extra term
    Im[(r_left + r_right) exp(2 i k L)] / (4 pi E).

Symbols: t, r_left, r_right  transmission and reflection amplitudes
         C = 2 m / hbar^2 in 1/(eV nm^2), so that k^2 = C E
         V(x) localized potential in eV, x in nm, energies in eV from the
         bottom of the subband.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

# ---------------- model: rough typical InP values, chosen geometry -----------
mass_ratio = 0.08        # rough conduction-band mass of InP
gap = 1.34               # eV, rough
eps_r = 12.5             # rough static relative permittivity
mobility = 2000.0        # cm2/(V s), rough
breakdown = 0.5          # MV/cm, rough
width = 10.0             # nm, side of the square wire
depth, depth_s = 0.050, 3.0               # eV, nm: attractive Gaussian
hump, hump_s, hump_x = 0.020, 3.0, 12.0   # eV, nm, nm: repulsive Gaussian
E_F = 0.030              # eV
C = 2 * mass_ratio * sc.m_e * sc.e / sc.hbar**2 * 1e-18


def make_potential(well_depth):
    def potential(x):
        return (-well_depth * np.exp(-x**2 / (2 * depth_s**2))
                + hump * np.exp(-(x - hump_x)**2 / (2 * hump_s**2)))
    return potential


V = make_potential(depth)


def mirrored(potential):
    return lambda x: potential(-x)


def jost(k, potential, C, L=40.0, n=2800, store=False):
    """Integrate f'' = (C V - k^2) f from x=+L, where f=exp(ikx), to x=-L."""
    k = np.atleast_1d(k).astype(complex)
    h = -2 * L / n
    v = C * potential(np.linspace(L, -L, 2 * n + 1))
    k2 = k**2
    f = np.exp(1j * k * L)
    g = 1j * k * f
    fs, gs = [f], [g]
    for j in range(n):
        q0, qh, q1 = v[2*j] - k2, v[2*j + 1] - k2, v[2*j + 2] - k2
        a1, b1 = g, q0 * f
        a2, b2 = g + h/2 * b1, qh * (f + h/2 * a1)
        a3, b3 = g + h/2 * b2, qh * (f + h/2 * a2)
        a4, b4 = g + h * b3, q1 * (f + h * a3)
        f = f + h/6 * (a1 + 2*a2 + 2*a3 + a4)
        g = g + h/6 * (b1 + 2*b2 + 2*b3 + b4)
        if store:
            fs.append(f)
            gs.append(g)
    if store:
        return np.array(fs), np.array(gs)
    return f, g


def scatter(k, potential, C, L=40.0):
    """Transmission and reflection amplitudes for incidence from the left."""
    k = np.atleast_1d(k).astype(complex)
    f, g = jost(k, potential, C, L)
    incoming = 0.5 * (f + g / (1j * k)) * np.exp(1j * k * L)
    reflected = 0.5 * (f - g / (1j * k)) * np.exp(-1j * k * L)
    return 1 / incoming, reflected / incoming


def continuous_phase(t):
    """arg t followed downwards from the highest k, where it is small."""
    return np.unwrap(np.angle(t)[::-1])[::-1]


def phase_at(E, potential, C):
    k = np.linspace(np.sqrt(C * E), 2.5, 400)
    return continuous_phase(scatter(k, potential, C)[0])[0]


def box_levels(potential, R, h=0.05):
    """Levels in a hard-wall box |x|<R: with the potential, and without."""
    n = int(round(2 * R / h)) - 1
    x = -R + h * np.arange(1, n + 1)
    hop = 1 / (C * h**2)
    levels = eigh_tridiagonal(2 * hop + potential(x), -hop * np.ones(n - 1),
                              eigvals_only=True, lapack_driver='sterf')
    free = 2 * hop * (1 - np.cos(np.pi * np.arange(1, n + 1) / (n + 1)))
    return levels, free


# ---------------- scattering data on a grid of wave numbers ------------------
k_grid = np.linspace(1e-7, 2.5, 5001)
t, r_left = scatter(k_grid, V, C)
t_back, r_right = scatter(k_grid, mirrored(V), C)
theta = continuous_phase(t)
theta_of_k = CubicSpline(k_grid, theta)
r_sum_of_k = CubicSpline(k_grid, r_left + r_right)
k_F = np.sqrt(C * E_F)
theta_F = float(theta_of_k(k_F))

# Reciprocity, unitarity and det S; the two directions are separate integrations.
assert np.max(np.abs(t - t_back)) < 1e-4
assert np.max(np.abs(abs(t)**2 + abs(r_left)**2 - 1)) < 1e-4
det_S = t * t_back - r_left * r_right
assert np.max(np.abs(det_S - t / t.conj())) < 1e-3
# The phase tends to zero at high energy as the first-order phase does.
area = quad(V, -40, 40, points=[0, hump_x])[0]
first_order = -C * area / (2 * k_grid[-1])
assert abs(theta[-1] / first_order - 1) < 0.03

# ---------------- local density of states, from wavefunctions ----------------
def solutions(k, L, n=2800):
    f_plus, g_plus = jost(k, V, C, L, n, store=True)
    f_m, g_m = jost(k, mirrored(V), C, L, n, store=True)
    return f_plus, g_plus, f_m[::-1], -g_m[::-1], 2 * L / n


def window_dos(E, L):
    """Density-of-states change in |x|<L by quadrature of the local density."""
    k = np.sqrt(C * E)
    fp, gp, fm, gm, h = solutions(k, L)
    amp = scatter(k, V, C)[0][0]
    local = C / (4 * np.pi * k) * abs(amp)**2 * (abs(fp)**2 + abs(fm)**2)
    wronskian = fm * gp - gm * fp
    assert np.max(np.abs(wronskian * amp / (2j * k) - 1)) < 1e-5
    green = C * fm * fp / wronskian
    assert np.max(np.abs(-green.imag / np.pi - local)) < 1e-4
    return simpson(local[:, 0] - C / (2 * np.pi * k), dx=h)


def phase_slope(E, step=2e-5):
    tt = scatter(np.sqrt(C * np.array([E - step, E + step])), V, C)[0]
    return np.angle(tt[1] / tt[0]) / (2 * step)


def edge_dos(E, L):
    k = np.sqrt(C * E)
    return (r_sum_of_k(k) * np.exp(2j * k * L)).imag / (4 * np.pi * E)


for E_test, L_test in ((0.005, 50.0), (E_F, 40.0), (0.080, 35.0)):
    direct = window_dos(E_test, L_test)
    formula = phase_slope(E_test) / np.pi + edge_dos(E_test, L_test)
    assert abs(direct - formula) < 2e-3 * max(1.0, abs(direct))
dos_direct = window_dos(E_F, 40.0)
dos_rule = phase_slope(E_F) / np.pi
dos_edge = float(edge_dos(E_F, 40.0))

# ---------------- trace at complex energy against box eigenvalues ------------
levels, free_levels = box_levels(V, 150.0)
bound = levels[levels < 0]
n_bound = len(bound)
z = E_F + 0.01j
trace_box = np.sum(1 / (z - levels) - 1 / (z - free_levels))
dz = 1e-5
t_z = scatter(np.sqrt(C * np.array([z - dz, z + dz])), V, C)[0]
trace_rule = -np.log(t_z[1] / t_z[0]) / (2 * dz)
# tolerance: mainly the box walls, whose effect is damped at complex energy but not zero
assert abs(trace_box - trace_rule) < 3e-3 * abs(trace_rule)

# ---------------- phase at threshold and number of bound states --------------
assert abs(theta[0] / np.pi - (n_bound - 0.5)) < 1e-3


def repulsive(x):
    return 0.02 * np.exp(-x**2 / 18)


def reflectionless(x):
    return -2 / (C * 9.0 * np.cosh(x / 3.0)**2)


k_low = np.linspace(1e-7, 2.5, 2001)
theta_rep = continuous_phase(scatter(k_low, repulsive, C)[0])[0]
assert np.sum(box_levels(repulsive, 60.0)[0] < 0) == 0
assert abs(theta_rep / np.pi + 0.5) < 1e-3
k_low = np.linspace(1e-3, 2.5, 2001)
theta_half = continuous_phase(scatter(k_low, reflectionless, C)[0])[0]
n_half = np.sum(box_levels(reflectionless, 60.0)[0] < -1e-3)
assert n_half == 1 and abs(theta_half / np.pi - n_half) < 5e-3

# ---------------- zero-temperature charge in a window ------------------------
def edge_charge(L):
    """Energy integral of the edge term from the threshold to E_F."""
    k = np.linspace(1e-7, k_F, 200001)
    return simpson((r_sum_of_k(k) * np.exp(2j * k * L)).imag / (2*np.pi*k), x=k)


def window_charge(L):
    return n_bound + (theta_F - theta[0]) / np.pi + edge_charge(L)


nodes, weights = np.polynomial.legendre.leggauss(120)
k_nodes = 0.5 * k_F * (nodes + 1)
fp, gp, fm, gm, h = solutions(k_nodes, 50.0)
t_nodes = scatter(k_nodes, V, C)[0]
excess = abs(t_nodes)**2 * (abs(fp)**2 + abs(fm)**2) - 2
continuum = np.sum(0.5 * k_F * weights * simpson(excess, dx=h, axis=0)) / (2*np.pi)
charge_direct = n_bound + continuum
assert abs(charge_direct - window_charge(50.0)) < 2e-3
edge_far = edge_charge(2000.0)
assert abs(edge_far + 0.5) < 5e-3
assert abs(window_charge(2000.0) - theta_F / np.pi) < 5e-3

# ---------------- thermal charge against a sum over box levels ---------------
def fermi(E, mu, kT):
    return expit(-(E - mu) / kT)


def thermal_rule(kT):
    E = k_grid**2 / C
    f = fermi(E, E_F, kT)
    cont = simpson(f * (1 - f) / kT * theta / np.pi * 2 * k_grid / C, x=k_grid)
    return np.sum(fermi(bound, E_F, kT) - fermi(0.0, E_F, kT)) + cont


k_B = sc.k / sc.e
for T in (77.0, 300.0):
    box_sum = np.sum(fermi(levels, E_F, k_B*T) - fermi(free_levels, E_F, k_B*T))
    assert abs(box_sum - thermal_rule(k_B * T)) < 2e-3
box_300 = box_sum
rule_300 = thermal_rule(k_B * 300.0)

# ---------------- size of neglected effects ----------------------------------
displaced = 2 * theta_F / np.pi
E_conf = 2 * np.pi**2 / (C * width**2)
spacing = 3 * np.pi**2 / (C * width**2)
E_top = E_conf + E_F + depth
mass_factor = 1 + 2 * E_top / gap
displaced_heavy = 2 * phase_at(E_F, V, C * mass_factor) / np.pi
# Net charge only, one wire side away: a scale for the sensitivity test below.
# The extra electrons in the well and the depletion at the hump partly cancel in
# the net charge; the self-potential at the well is larger, roughly 15-23 meV.
U_self = displaced * sc.e / (4 * np.pi * sc.epsilon_0 * eps_r * width * 1e-9)
displaced_shallow = 2 * phase_at(E_F, make_potential(depth - U_self), C) / np.pi
kT = k_B * 300.0
first_occ = simpson(fermi(k_grid**2 / C, E_F, kT), x=k_grid)
second_occ = 2 * simpson(fermi(k_grid**2 / C + spacing, E_F, kT), x=k_grid)
overlap = quad(lambda y: 2*np.sin(np.pi*y)*(y - 0.5)*np.sin(2*np.pi*y), 0, 1)[0]
mixing = (0.5 * depth * overlap)**2 / spacing
tau = mobility * 1e-4 * mass_ratio * sc.m_e / sc.e
velocity = sc.hbar * k_F * 1e9 / (mass_ratio * sc.m_e)
x_fine = np.linspace(-40, 40, 16001)
V_fine = V(x_fine)
field = np.max(np.abs(np.gradient(V_fine, x_fine))) * 10     # V/nm -> MV/cm
hartree = sc.physical_constants['Hartree energy in eV'][0]

# ---------------- output -----------------------------------------------------
print(f"InP mass (rough): {mass_ratio} m_e")
print(f"InP gap (rough): {gap} eV; permittivity (rough): {eps_r}")
print(f"Wire side: {width} nm; Fermi energy: {E_F*1e3:.1f} meV")
print(f"Well: depth {depth*1e3:.1f} meV, sigma {depth_s} nm, at 0 nm")
print(f"Hump: {hump*1e3:.1f} meV, sigma {hump_s} nm, at {hump_x} nm")
print(f"C = 2m/hbar^2: {C:.4f} 1/(eV nm^2)")
print(f"Fermi wave number: {k_F:.4f} 1/nm")
print(f"Bound states: {n_bound}; lowest at {bound[0]*1e3:.2f} meV")
print(f"Transmission probability at E_F: "
      f"{abs(scatter(k_F, V, C)[0][0])**2:.4f}")
print(f"Phase at threshold / pi: {theta[0]/np.pi:.4f}")
print(f"Same, repulsive Gaussian (no bound state): {theta_rep/np.pi:.4f}")
print(f"Same, reflectionless well (one bound state): {theta_half/np.pi:.4f}")
print(f"Phase at E_F: {theta_F:.4f} rad")
print(f"Phase at k = {k_grid[-1]:.1f} 1/nm: {theta[-1]:.4f} rad")
print(f"First-order phase there: {first_order:.4f} rad")
print(f"DOS change per spin, (1/pi) dtheta/dE: {dos_rule:.4f} 1/eV")
print(f"Same in atomic units: {dos_rule*hartree:.2f} 1/hartree")
print(f"Edge term at L = 40 nm: {dos_edge:.4f} 1/eV")
print(f"Rule plus edge term: {dos_rule+dos_edge:.4f} 1/eV")
print(f"Direct quadrature, L = 40 nm: {dos_direct:.4f} 1/eV")
print(f"Trace at 30+10i meV, box levels: {trace_box:.4f} 1/eV")
print(f"Trace at 30+10i meV, -d ln t/dE: {trace_rule:.4f} 1/eV")
print(f"Displaced electrons per spin, T=0: {theta_F/np.pi:.4f}")
print(f"Displaced electrons, both spins, T=0: {displaced:.4f}")
print(f"Per spin in |x|<50 nm, direct: {charge_direct:.4f}")
for L in (50.0, 200.0, 2000.0):
    print(f"Per spin in |x|<{L:.0f} nm, formula: {window_charge(L):.4f}")
print(f"Energy-integrated edge term, L = 2000 nm: {edge_far:.4f}")
print(f"Per spin at 300 K, rule: {rule_300:.4f}")
print(f"Per spin at 300 K, box levels: {box_300:.4f}")
print(f"Both spins at 300 K: {2*rule_300:.4f}")
print(f"Confinement energy: {E_conf*1e3:.1f} meV")
print(f"Nonparabolic mass factor at well bottom: {mass_factor:.3f}")
print(f"Displaced, both spins, with that mass: {displaced_heavy:.4f}")
print(f"Potential energy one wire side from the net charge: {U_self*1e3:.2f} meV")
print(f"Displaced, both spins, well shallower by it: {displaced_shallow:.4f}")
print(f"Gap to second subband pair, parabolic band: {spacing*1e3:.1f} meV")
print(f"Second pair/first subband density, 300 K, parabolic: {second_occ/first_occ:.4f}")
print(f"Mixing shift, half the depth across wire: {mixing*1e3:.4f} meV")
print(f"Mobility (rough): {mobility:.0f} cm2/(V s)")
print(f"Mean free path at E_F: {velocity*tau*1e9:.1f} nm")
print(f"Broadening hbar/(2 tau): {sc.hbar/(2*tau)/sc.e*1e3:.2f} meV")
print(f"Peak field: {field:.3f} MV/cm; breakdown (rough): {breakdown} MV/cm")
print(f"Potential swing / gap: {(V_fine.max()-V_fine.min())/gap:.4f}")
print("verified")
```

It prints:

```
InP mass (rough): 0.08 m_e
InP gap (rough): 1.34 eV; permittivity (rough): 12.5
Wire side: 10.0 nm; Fermi energy: 30.0 meV
Well: depth 50.0 meV, sigma 3.0 nm, at 0 nm
Hump: 20.0 meV, sigma 3.0 nm, at 12.0 nm
C = 2m/hbar^2: 2.0997 1/(eV nm^2)
Fermi wave number: 0.2510 1/nm
Bound states: 1; lowest at -22.86 meV
Transmission probability at E_F: 0.8876
Phase at threshold / pi: 0.5000
Same, repulsive Gaussian (no bound state): -0.5000
Same, reflectionless well (one bound state): 0.9981
Phase at E_F: 0.5120 rad
Phase at k = 2.5 1/nm: 0.0942 rad
First-order phase there: 0.0947 rad
DOS change per spin, (1/pi) dtheta/dE: 0.5186 1/eV
Same in atomic units: 14.11 1/hartree
Edge term at L = 40 nm: 0.1626 1/eV
Rule plus edge term: 0.6811 1/eV
Direct quadrature, L = 40 nm: 0.6811 1/eV
Trace at 30+10i meV, box levels: -5.6012+3.6479j 1/eV
Trace at 30+10i meV, -d ln t/dE: -5.6045+3.6479j 1/eV
Displaced electrons per spin, T=0: 0.1630
Displaced electrons, both spins, T=0: 0.3260
Per spin in |x|<50 nm, direct: 0.1630
Per spin in |x|<50 nm, formula: 0.1630
Per spin in |x|<200 nm, formula: 0.1628
Per spin in |x|<2000 nm, formula: 0.1632
Energy-integrated edge term, L = 2000 nm: -0.4998
Per spin at 300 K, rule: 0.2409
Per spin at 300 K, box levels: 0.2409
Both spins at 300 K: 0.4817
Confinement energy: 94.0 meV
Nonparabolic mass factor at well bottom: 1.260
Displaced, both spins, with that mass: 0.3579
Potential energy one wire side from the net charge: 3.75 meV
Displaced, both spins, well shallower by it: 0.2745
Gap to second subband pair, parabolic band: 141.0 meV
Second pair/first subband density, 300 K, parabolic: 0.0246
Mixing shift, half the depth across wire: 0.1438 meV
Mobility (rough): 2000 cm2/(V s)
Mean free path at E_F: 33.0 nm
Broadening hbar/(2 tau): 3.62 meV
Peak field: 0.103 MV/cm; breakdown (rough): 0.5 MV/cm
Potential swing / gap: 0.0522
verified
```
